# Why Silicon's Indirect Gap Does Not Forbid Efficient Internal Luminescence

Three processes compete for the electron-hole pairs in a semiconductor. Let electrons and holes have the same density $n$, far above the density $n_i$ found in equilibrium. Per unit volume and time, defects and surfaces remove $An$ pairs, photon emission removes $Bn^2$, and Auger recombination, in which a third carrier takes up the energy, removes $Cn^3$. The dimensions are

$$[A]=T^{-1},\qquad [B]=L^3T^{-1},\qquad [C]=L^6T^{-1}.$$

Suppose $n$ is chosen to give the largest fraction of recombination events that emit a photon. That fraction is a pure number made from $A$, $B$ and $C$. In a product $A^aB^bC^c$, time cancels if $a+b+c=0$ and length cancels if $b+2c=0$. Hence $b=-2c$ and $a=c$, so the best efficiency can depend only on

$$\frac{B^2}{AC}.$$

All three coefficients belong to the same crystal. The radiative coefficient of gallium arsenide does not appear. Silicon's small $B$ is a handicap, but its size must be judged against silicon's own $A$ and $C$.

## The efficiency as a race

At steady density, a carrier has radiative rate $r=Bn$ and total rate $R=A+Bn+Cn^2$. It survives to time $t$ with probability $e^{-Rt}$, so the probability that it ends by emitting a photon is

$$\eta=\int_0^\infty r\,e^{-Rt}\,dt=\frac{r}{R}=\frac{Bn}{A+Bn+Cn^2}.$$

This is the internal efficiency. It counts photons created per recombination event, whether or not they leave the crystal. Inverting it gives

$$\frac1\eta=1+\frac1B\left(\frac An+Cn\right),$$

and completing the square gives

$$\frac An+Cn=\left(\sqrt{\frac An}-\sqrt{Cn}\right)^2+2\sqrt{AC}.$$

The square vanishes at $n_*=\sqrt{A/C}$, so

$$\eta_{\max}=\frac{1}{1+2\sqrt{AC}/B}.$$

At the optimum, defects and Auger recombination cause equal losses. Below $n_*$ defects cause the larger loss; above it Auger recombination does.

Two limits show what a small $B$ means. If $A\to0$ at fixed $B>0$ and $C$, then $\eta_{\max}\to1$. A slow radiative rate therefore sets no ceiling below unity by itself. (The formula assumes $n_*\gg n_i$, so this limit can be approached but not reached.) If instead $B\ll\sqrt{AC}$, then $\eta_{\max}\approx B/(2\sqrt{AC})$, and every reduction of $B$ costs efficiency in proportion. To exceed one half, a material needs $2\sqrt{AC}<B$, or

$$A<\frac{B^2}{4C}.$$

An indirect gap thus makes a severe demand on purity, because $B$ enters squared.

## Why silicon's radiative rate is slow

Silicon's lowest conduction states lie at about $0.85$ of $2\pi/a$ from the top of the valence band in wavevector. With $a=5.43$ Å, this separation is $0.984$ Å$^{-1}$. A photon at silicon's emission peak has wavevector $0.0020$ Å$^{-1}$ inside the crystal, about 490 times smaller. It cannot make up the difference. In a perfect crystal, a lattice vibration, or phonon, must do so.

A ring of 40 atoms shows the rule. Put the valence top at $k=0$ and the conduction minimum at $k=\pi$, and let light connect equal wavevectors. The transition between the band edges then has zero strength. Now let a frozen lattice wave of strength $u$, alternating from site to site, act on the conduction band alone. It couples the conduction minimum to the conduction state at $k=0$, which lies higher by $\Delta$. First-order perturbation theory mixes in that state with amplitude $-u/\Delta$, so the optical strength becomes $(u/\Delta)^2$. For $u=0.02$ and $\Delta=1$ this is $4.0\times10^{-4}$; diagonalizing the ring gives $3.995\times10^{-4}$, and zero to rounding error without the wave. The transition is weakened, not abolished. If the wave also acted on the valence band, a second path through the valence states would add to this amplitude or subtract from it; in this ring both bands have the same width $\Delta$, and equal action on them makes the two paths cancel. With a valence band twice as wide the cancellation is only partial, leaving a strength of $1.0\times10^{-4}$.

The size of $B$ follows from absorption. I use atomic units, $\hbar=m_e=e=1$, with $c\approx137$. In equilibrium, a crystal of refractive index $n_r$ has $n_r^3E^2/(\pi^2c^3)$ photon modes per unit volume and energy. Each holds about $e^{-E/kT}$ photons, since $E\gg kT$. They travel at $c/n_r$ and are absorbed with probability $\alpha(E)$ per unit length. (Dispersion of $n_r$ is neglected.) Emission must balance absorption, so

$$Bn_i^2=\int\alpha(E)\,\frac{n_r^2E^2}{\pi^2c^2}\,e^{-E/kT}\,dE.$$

Away from equilibrium, Boltzmann occupations of electrons and holes keep their shape in energy and scale with $n$ each. The emission therefore becomes $Bn^2$ with the same $B$.

In silicon the phonon frees the electron and hole wavevectors from each other. If they share kinetic energy $x$, the number of available pairs is proportional to

$$\int_0^x\sqrt{\varepsilon(x-\varepsilon)}\,d\varepsilon=\frac{\pi x^2}{8}.$$

With one phonon energy $E_p$, thermal occupation $N=1/(e^{E_p/kT}-1)$ and a constant strength $K$,

$$\alpha=K\left[N(E-E_g+E_p)^2+(N+1)(E-E_g-E_p)^2\right].$$

Each term is present above its own threshold. The first absorbs a phonon, the second creates one.

For a threshold $E_1$, write $E=E_1+x$. The integral needed is

$$M(E_1)=\int_0^\infty x^2(E_1+x)^2e^{-x/kT}dx$$
$$=2E_1^2(kT)^3+12E_1(kT)^4+24(kT)^5.$$

The thresholds also supply factors $e^{-(E_g\mp E_p)/kT}$. Since $Ne^{E_p/kT}=N+1$ and $(N+1)e^{-E_p/kT}=N$, both terms share the factor $e^{-E_g/kT}$. It cancels against $n_i^2=N_cN_ve^{-E_g/kT}$, where $N_c$ and $N_v$ are the effective densities of band states. Thus

$$B=\frac{n_r^2K}{\pi^2c^2N_cN_v}\left[(N+1)M(E_g-E_p)+N\,M(E_g+E_p)\right].$$

The first term is the reverse of phonon absorption: it emits a photon and creates a phonon.

At 300 K take $kT=0.02585$ eV, $E_g=1.12$ eV, $E_p=0.058$ eV, $n_r=3.55$ and $K=8000$ cm$^{-1}$ eV$^{-2}$. Then $N=0.1187$, and the two values of $M$ are $4.49\times10^{-5}$ and $5.45\times10^{-5}$ eV$^5$. The bracket is

$$1.1187(4.49\times10^{-5})+0.1187(5.45\times10^{-5})=5.67\times10^{-5}\ \text{eV}^5.$$

The first term supplies 89% of it. In ordinary units the prefactor contains $1/\hbar^3$. With density-of-states masses $1.08$ and $1.10\,m_e$ in $N_c$ and $N_v$, the result is $B=2.8\times10^{-15}$ cm$^3$/s.

In gallium arsenide the transition is vertical. One wavevector fixes both kinetic energies, and the number of pairs grows as $\sqrt{E-E_g}$. With $\alpha=K_d\sqrt{E-E_g}$, the same balance gives

$$B=\frac{n_r^2K_d(kT)^{3/2}}{\pi^2c^2N_cN_v}\left[\tfrac{\sqrt\pi}{2}E_g^2+\tfrac{3\sqrt\pi}{2}E_gkT+\tfrac{15\sqrt\pi}{8}(kT)^2\right].$$

For $K_d=4\times10^4$ cm$^{-1}$ eV$^{-1/2}$, $E_g=1.42$ eV, $n_r=3.6$ and density-of-states masses $0.067$ and $0.50\,m_e$, $B=4.2\times10^{-10}$ cm$^3$/s. Silicon's coefficient is smaller by a factor of about 150,000. The two materials also differ in mass and gap, so this ratio is not the cost of the phonon alone.

## What silicon must compete against

A defect state confined to a few ångströms contains a broad range of wavevectors, so capture does not require the band edges to match. Let $N_t$ traps have electron and hole capture coefficients $c_n$ and $c_p$, and let a fraction $f$ hold an electron. For traps deep in the gap, thermal release is negligible at the carrier densities considered here. Equal capture of electrons and holes requires

$$c_nN_tn(1-f)=c_pN_tnf,\qquad f=\frac{c_n}{c_n+c_p},$$

and the recombination rate is

$$N_tn\frac{c_nc_p}{c_n+c_p}.$$

It is proportional to $N_t$, which purification can reduce. For equal capture areas $\sigma$ and thermal speed $v$, the bulk lifetime is $\tau_b=2/(N_t\sigma v)$. With $\sigma=10^{-15}$ cm$^2$ and $v=1.17\times10^7$ cm/s, a lifetime of 20 ms allows $N_t=8.6\times10^9$ cm$^{-3}$, or one trap per $6\times10^{12}$ atoms.

Surfaces add to $A$. A slab of thickness $W$ holds $nW$ pairs per unit area and loses $2Sn$ through its two faces, where $S$ is the surface recombination velocity. If diffusion keeps $n$ uniform, which requires $SW/(2D)\ll1$, the added rate is $2S/W$. For $W=200$ µm, $S=0.5$ cm/s and $D=18$ cm$^2$/s, that ratio is $3\times10^{-4}$, and

$$A=\frac1{0.020\ \text{s}}+\frac{2(0.5\ \text{cm/s})}{0.020\ \text{cm}}=50+50=100\ \text{s}^{-1}.$$

Solving the diffusion equation for the slowest surface decay gives $50.00$ s$^{-1}$ to four figures, in agreement with the second term.

Take $C=1.5\times10^{-30}$ cm$^6$/s as an input; the model does not derive it from the bands. Then

$$n_*=\sqrt{\frac{100}{1.5\times10^{-30}}}=8.2\times10^{15}\ \text{cm}^{-3},$$

$$\eta_{\max}=\frac{22.6}{100+22.6+100}=10\%.$$

Random decay times drawn from these three rates give photon emission first in 10.1% of trials. The efficiency is some 15,000 times larger than the ratio of the two materials' $B$ values. Reaching 50% would require $A<1.3$ s$^{-1}$, a combined defect and surface lifetime above 0.78 s instead of the present 10 ms.

At the common density $10^{16}$ cm$^{-3}$, the comparison is as follows, with all rates in s$^{-1}$ and $C=5\times10^{-30}$ cm$^6$/s taken for gallium arsenide.

| Material | $A$ | $Bn$ | $Cn^2$ | $\eta$ |
|---|---:|---:|---:|---:|
| Clean Si | $10^2$ | 28 | 150 | 10% |
| Si, 1 µs lifetime | $10^6$ | 28 | 150 | 0.003% |
| GaAs, 1 µs lifetime | $10^6$ | $4.2\times10^6$ | 500 | 81% |
| GaAs, 1 ns lifetime | $10^9$ | $4.2\times10^6$ | 500 | 0.4% |

The defective gallium arsenide emits far faster than clean silicon, yet wastes a larger share of its pairs. At equal defect lifetime, however, gallium arsenide wins easily. Both comparisons follow from the same formula.

## The price of waiting

Efficiency does not make silicon a fast source. Let pairs be generated at rate $G$ and disturb the steady density by a small $\delta n$. Linearizing $dn/dt=G-An-Bn^2-Cn^3$ gives

$$\frac{d\,\delta n}{dt}=-\frac{\delta n}{\tau_d},\qquad \frac1{\tau_d}=A+2Bn+3Cn^2.$$

At $n_*$ this rate is $100+45+300=445$ s$^{-1}$, so $\tau_d=2.2$ ms. Under a small drive at angular frequency $\omega$, the density response is proportional to $1/(1/\tau_d+i\omega)$. It falls to $1/\sqrt2$ of its slow value at $\omega=1/\tau_d$, a frequency of 71 Hz. This figure holds when recombination alone removes the carriers at $n_*$. Running at $3n_*$ raises it to about 470 Hz at 6% efficiency. If a contact on one face drains the carriers, the decay is instead set by diffusion, $\pi^2D/(4W^2)=1.1\times10^5$ s$^{-1}$ for the slab above, but the drained pairs emit no light.

The source is also dim. The current density, charge times pairs lost per unit area and time, is $5.8$ mA/cm$^2$. Dividing by the charge and multiplying by the efficiency and the mean photon energy of the model spectrum, $1.156$ eV, gives about $0.69$ mW/cm$^2$ created inside the slab. The spectrum peaks slightly lower, at $1.116$ eV (1111 nm); using that energy instead would give $0.66$ mW/cm$^2$. The current and the response rate above count every emitted photon as a lost pair. Reabsorption inside the slab returns some of these pairs and can lower either figure by about 10% at most.

## The model beside a real device

The clean wafer represents very pure silicon with well-passivated surfaces; its 10 ms lifetime is 10,000 times that of the defective silicon in the table. The material parameters are rough typical values. Halving or doubling $B$ alone changes the best efficiency to 5% or 18%; halving or doubling $C$ alone gives 14% or 7%. Real devices also break the assumption of loss-free contacts. A contact recombination current of $5$ fA/cm$^2$, multiplied by $n^2/n_i^2$, adds a loss coefficient $1.25\times10^{-14}$ cm$^3$/s beside $B$ and lowers the best efficiency from 10% to 7%. This coefficient and $B$ both scale as $1/n_i^2$. The model's masses give $n_i=1.12\times10^{10}$ cm$^{-3}$; the measured value, about $9.65\times10^9$ cm$^{-3}$, with the same absorption would give $B=3.7\times10^{-15}$ cm$^3$/s and best efficiencies of 13% without contacts and 8% with them. At 350 K, with gap, masses and $K$ fixed, the model's $B$ rises by 12%. It omits the weakening of electron-hole attraction, which acts the other way, and the changes in $A$ and $C$.

Light must still escape. Total reflection confines rays outside a cone with $\cos\theta_c=\sqrt{1-1/n_r^2}$, so one flat face accepts a fraction $(1-\cos\theta_c)/2=2\%$ of emission directions, before partial reflection. A low external efficiency can therefore coexist with a much higher internal one. Between flat parallel faces a trapped ray keeps its angle, so further reflections do not free it. Rough faces change its angle and give it further chances to leave, in competition with absorption. A straight crossing of the slab costs about 5% at the emission peak, but 72% of the photons lie above the peak, and the average over the model spectrum is 23%; a slanted crossing costs more. With fully randomizing faces and partial reflection neglected, about 30% of the photons escape before being absorbed. Band-to-band absorption also returns a pair that may emit again.

## Calculated quantities

```
T = 300 K; kT = 0.02585 eV
Si input: gap 1.12 eV, phonon 0.058 eV, index 3.55
Si input: K = 8000 cm^-1 eV^-2; masses 1.08, 1.1 m_e
GaAs input: gap 1.42 eV, index 3.6
GaAs input: K_d = 40000 cm^-1 eV^-1/2; masses 0.067, 0.5 m_e
Auger C: Si 1.50e-30, GaAs 5.00e-30 cm^6/s
Si slab: thickness 200 um, bulk lifetime 20 ms
Surface velocity 0.5 cm/s; diffusion constant 18 cm^2/s
Si lattice constant 5.43 angstrom; valley at 0.85 of 2pi/a
Valley wavevector 0.984 1/angstrom
Photon wavevector in Si 0.00201 1/angstrom
Valley/photon wavevector ratio 490
Ring strength: no wave 2.8e-32, u=0.02 3.995e-04
Si absorption at 1.24 eV: 64.5 cm^-1
Phonon occupation N = 0.1187
Si intrinsic density n_i = 1.117e+10 cm^-3
Radiative B: Si 2.774e-15, GaAs 4.163e-10 cm^3/s
B ratio Si/GaAs = 6.664e-06
Share of Si emission creating a phonon = 88.6 %
Si emission peak 1.116 eV = 1111 nm
A: bulk 50.0, surfaces 50.0, total 100.0 1/s
Surface rate from diffusion mode = 49.996 1/s
Capture area 1.0e-15 cm^2; thermal speed 1.168e+07 cm/s
Allowed trap density 8.56e+09 cm^-3
Si atoms per trap 5.84e+12
Best Si density n* = 8.165e+15 cm^-3
Rates at n*: A 100.0, Bn 22.6, Cn^2 100.0 1/s
Best Si internal efficiency = 10.17 %
Efficiency from random clocks = 10.12 %
Efficiency / B ratio = 15266
For 50 %: A below 1.282 1/s, lifetime above 0.780 s
Common comparison density 1.0e+16 cm^-3
clean Si: A 1.00e+02, Bn 2.77e+01, Cn^2 1.50e+02 1/s; eta 9.9874 %
Si, 1 us lifetime: A 1.00e+06, Bn 2.77e+01, Cn^2 1.50e+02 1/s; eta 0.0028 %
GaAs, 1 us lifetime: A 1.00e+06, Bn 4.16e+06, Cn^2 5.00e+02 1/s; eta 80.6228 %
GaAs, 1 ns lifetime: A 1.00e+09, Bn 4.16e+06, Cn^2 5.00e+02 1/s; eta 0.4146 %
Si current density at n* = 5.83 mA/cm^2
Si internally emitted power at n* = 0.661 mW/cm^2
Quasi-Fermi splitting at n* = 0.698 eV
Si response time 2.246 ms; bandwidth 70.9 Hz
Contact J0 = 5.0 fA/cm^2; extra n^2 loss 1.25e-14 cm^3/s
Best efficiency with contacts = 6.97 %
Efficiency: B halved 5.36 %, B doubled 18.47 %
Efficiency: C halved 13.80 %, C doubled 7.41 %
B(350 K)/B(300 K), phonon part only = 1.117
Boltzmann error, Si electrons at n* = 0.0102 %
Boltzmann error, GaAs electrons at common density = 0.815 %
Escape cone of one flat Si face = 2.02 % of directions
Si absorption at peak 2.79 cm^-1; length 3.58 mm
Absorbed in one straight pass = 5.43 %
```
